# Equivalent oxide thickness of a layered capacitor dielectric: test program

```python
# Result under test: a planar stack of dielectric layers has the equivalent
# oxide thickness  EOT = sum_i t_i * k_ox / k_i,  defined by
# C/A = eps0 * k_ox / EOT.
# t_i: layer thickness (m), k_i: relative permittivity of the layer,
# k_ox: reference relative permittivity of SiO2, C/A: capacitance per area.
# The planar check superposes vacuum fields of free and bound charge sheets.
# The cylindrical check solves the radial potential by finite elements.
import numpy as np
from scipy.constants import epsilon_0 as eps0
from scipy.linalg import solveh_banded

K_OX = 3.9
NM = 1e-9


def eot_formula(t, k):
    return np.sum(t * K_OX / k)


def solve_sheets(t, k, voltage, free=None):
    """Return layer fields and left-plate charge per area.

    Every sheet of charge s gives the vacuum field +-s/(2 eps0).
    Polarization in each layer is eps0*(k-1)*E. 'free' holds fixed
    charges per area at the inner interfaces.
    """
    n = len(t)
    free = np.zeros(n - 1) if free is None else np.asarray(free, float)
    z = np.concatenate(([0.0], np.cumsum(t)))
    middle = 0.5 * (z[1:] + z[:-1])
    # sheet charge / eps0 = sheet @ unknowns + constant
    # unknowns: the n layer fields, then plate charge / eps0
    sheet = np.zeros((n + 1, n + 1))
    constant = np.zeros(n + 1)
    for i in range(n):
        sheet[i, i] -= k[i] - 1
        sheet[i + 1, i] += k[i] - 1
    sheet[0, n] += 1
    sheet[n, n] -= 1
    constant[1:n] = free / eps0
    constant[n] = -np.sum(free) / eps0
    green = 0.5 * np.sign(middle[:, None] - z[None, :])
    matrix = np.zeros((n + 1, n + 1))
    matrix[:n, :n] = np.eye(n)
    matrix[:n] -= green @ sheet
    matrix[n, :n] = t / np.sum(t)
    rhs = np.append(green @ constant, voltage / np.sum(t))
    x = np.linalg.solve(matrix, rhs)
    return x[:n], eps0 * x[n]


def eot_sheets(t, k):
    _, charge = solve_sheets(t, k, 1.0)
    return eps0 * K_OX / charge


def eot_cylinder_formula(t, k, r0):
    r = r0 + np.concatenate(([0.0], np.cumsum(t)))
    return K_OX * r0 * np.sum(np.log(r[1:] / r[:-1]) / k)


def eot_cylinder_elements(t, k, r0, per_layer=200):
    """EOT per inner area from the minimum field energy at 1 V."""
    edges = r0 + np.concatenate(([0.0], np.cumsum(t)))
    pieces = [np.linspace(edges[i], edges[i + 1], per_layer + 1)[:-1]
              for i in range(len(t))]
    r = np.append(np.concatenate(pieces), edges[-1])
    k_element = np.repeat(k, per_layer)
    stiff = k_element * 0.5 * (r[1:] + r[:-1]) / np.diff(r)
    band = np.zeros((2, len(r) - 2))
    band[1] = stiff[:-1] + stiff[1:]
    band[0, 1:] = -stiff[1:-1]
    rhs = np.zeros(len(r) - 2)
    rhs[0] = stiff[0]
    phi = np.concatenate(([1.0], solveh_banded(band, rhs), [0.0]))
    # capacitance per length = 2 pi eps0 * sum(stiff * dphi^2)
    cap_length = 2 * np.pi * eps0 * np.sum(stiff * np.diff(phi) ** 2)
    return eps0 * K_OX * 2 * np.pi * r0 / cap_length


# Worked example: round model parameters
names = ["interfacial", "main", "barrier"]
t = np.array([0.5, 5.0, 0.5]) * NM
k = np.array([5.0, 40.0, 10.0])
bias = 0.5
target_cap = 10e-15
sigma = 1e-3
r0 = 20 * NM

parts = t * K_OX / k
eot = eot_formula(t, k)
cap_area = eps0 * K_OX / eot
fields, charge = solve_sheets(t, k, bias)

# Planar formula against charged sheets: example and random stacks
assert np.isclose(eot_sheets(t, k), eot, rtol=1e-10)
rng = np.random.default_rng(3)
worst = 0.0
for _ in range(200):
    n = rng.integers(1, 8)
    tr = rng.uniform(0.2, 8.0, n) * NM
    kr = rng.uniform(1.5, 100.0, n)
    worst = max(worst, abs(eot_sheets(tr, kr) / eot_formula(tr, kr) - 1))
assert worst < 1e-9

# The displacement is the same in all layers and equals the plate charge
assert np.allclose(eps0 * k * fields, charge, rtol=1e-10)
# Voltage shares equal EOT shares
assert np.allclose(fields * t / bias, parts / eot, rtol=1e-10)

# Layer order does not matter in the planar stack
for order in ([1, 0, 2], [2, 1, 0], [0, 2, 1]):
    assert np.isclose(eot_sheets(t[order], k[order]), eot, rtol=1e-10)

# Thickening one layer changes the EOT by that layer's own ratio only
extra = 0.2 * NM
for i in range(len(t)):
    thicker = t.copy()
    thicker[i] += extra
    change = eot_sheets(thicker, k) - eot_sheets(t, k)
    assert np.isclose(change, extra * K_OX / k[i], rtol=1e-8, atol=0)

# Floor of the EOT when the main layer's permittivity is very large
floor = parts[0] + parts[2]
k_large = np.array([k[0], 1e7, k[2]])
assert np.isclose(eot_sheets(t, k_large), floor, rtol=1e-5, atol=0)

# Arithmetic averaging of the permittivity underestimates the EOT
k_mean = np.sum(t * k) / np.sum(t)
eot_mean = K_OX * np.sum(t) / k_mean
assert eot_mean < eot_sheets(t, k)

# Fixed charge at the first interface: offset, but unchanged slope
_, q_zero = solve_sheets(t, k, 0.0, [sigma, 0.0])
_, q_bias = solve_sheets(t, k, bias, [sigma, 0.0])
offset = -sigma * (parts[1] + parts[2]) / eot
slope = (q_bias - q_zero) / bias
assert np.isclose(q_zero, offset, rtol=1e-9, atol=0)
assert np.isclose(slope, cap_area, rtol=1e-9, atol=0)

# Cylinder: logarithmic formula, order dependence, planar limit
cyl = eot_cylinder_elements(t, k, r0)
cyl_rev = eot_cylinder_elements(t[::-1], k[::-1], r0)
assert np.isclose(cyl, eot_cylinder_formula(t, k, r0), rtol=1e-6, atol=0)
assert np.isclose(cyl_rev, eot_cylinder_formula(t[::-1], k[::-1], r0),
                  rtol=1e-6, atol=0)
assert cyl < eot and cyl_rev < eot
assert abs(cyl / cyl_rev - 1) > 0.01
r_wide = 1000 * r0
wide = eot_cylinder_elements(t, k, r_wide)
assert abs(wide / eot - 1) < np.sum(t) / r_wide

print(f"vacuum permittivity: {eps0:.5e} F/m")
print(f"SiO2 reference relative permittivity: {K_OX:.1f}")
for i, name in enumerate(names):
    print(f"{name}: thickness {t[i]/NM:.1f} nm, permittivity {k[i]:.0f}")
    print(f"  EOT contribution: {parts[i]/NM:.4f} nm")
    print(f"  share of thickness: {100*t[i]/np.sum(t):.1f} %")
    print(f"  share of EOT: {100*parts[i]/eot:.1f} %")
    print(f"  field at bias: {fields[i]*NM:.4f} V/nm")
    print(f"  voltage at bias: {fields[i]*t[i]:.4f} V")
print(f"total physical thickness: {np.sum(t)/NM:.1f} nm")
print(f"EOT, formula: {eot/NM:.4f} nm")
print(f"EOT, charged sheets: {eot_sheets(t, k)/NM:.4f} nm")
print(f"capacitance per area: {cap_area:.5f} F/m^2")
print(f"capacitance per area: {cap_area*100:.3f} uF/cm^2")
print(f"effective permittivity: {K_OX*np.sum(t)/eot:.2f}")
print(f"bias: {bias:.1f} V")
print(f"plate charge per area at bias: {charge:.5f} C/m^2")
print(f"target capacitance: {target_cap*1e15:.0f} fF")
print(f"area for target: {target_cap/cap_area*1e12:.4f} um^2")
print(f"EOT floor, main permittivity to infinity: {floor/NM:.4f} nm")
print(f"arithmetic mean permittivity: {k_mean:.2f}")
print(f"EOT from arithmetic mean (wrong): {eot_mean/NM:.4f} nm")
print(f"fixed charge at first interface: {sigma:.4f} C/m^2")
print(f"plate charge offset at 0 V: {q_zero:.3e} C/m^2")
print(f"slope dQ/dV with fixed charge: {slope:.5f} F/m^2")
print(f"cylinder inner radius: {r0/NM:.0f} nm")
print(f"cylinder EOT, interfacial layer inside: {cyl/NM:.4f} nm")
print(f"cylinder EOT, reversed order: {cyl_rev/NM:.4f} nm")
print(f"cylinder EOT relative to planar: {100*(cyl/eot-1):.1f} %")
print(f"reversed cylinder relative to planar: {100*(cyl_rev/eot-1):.1f} %")
print(f"random stacks, largest relative deviation: {worst:.1e}")
print("tests ok")
```

Output:

```
vacuum permittivity: 8.85419e-12 F/m
SiO2 reference relative permittivity: 3.9
interfacial: thickness 0.5 nm, permittivity 5
  EOT contribution: 0.3900 nm
  share of thickness: 8.3 %
  share of EOT: 36.4 %
  field at bias: 0.3636 V/nm
  voltage at bias: 0.1818 V
main: thickness 5.0 nm, permittivity 40
  EOT contribution: 0.4875 nm
  share of thickness: 83.3 %
  share of EOT: 45.5 %
  field at bias: 0.0455 V/nm
  voltage at bias: 0.2273 V
barrier: thickness 0.5 nm, permittivity 10
  EOT contribution: 0.1950 nm
  share of thickness: 8.3 %
  share of EOT: 18.2 %
  field at bias: 0.1818 V/nm
  voltage at bias: 0.0909 V
total physical thickness: 6.0 nm
EOT, formula: 1.0725 nm
EOT, charged sheets: 1.0725 nm
capacitance per area: 0.03220 F/m^2
capacitance per area: 3.220 uF/cm^2
effective permittivity: 21.82
bias: 0.5 V
plate charge per area at bias: 0.01610 C/m^2
target capacitance: 10 fF
area for target: 0.3106 um^2
EOT floor, main permittivity to infinity: 0.5850 nm
arithmetic mean permittivity: 34.58
EOT from arithmetic mean (wrong): 0.6766 nm
fixed charge at first interface: 0.0010 C/m^2
plate charge offset at 0 V: -6.364e-04 C/m^2
slope dQ/dV with fixed charge: 0.03220 F/m^2
cylinder inner radius: 20 nm
cylinder EOT, interfacial layer inside: 0.9623 nm
cylinder EOT, reversed order: 0.9211 nm
cylinder EOT relative to planar: -10.3 %
reversed cylinder relative to planar: -14.1 %
random stacks, largest relative deviation: 4.4e-16
tests ok
```
